**Surface-fed silicide growth: numerical test of the square-root law**

The program tests $L=\sqrt{Kt}$ with $K=8D(n_0-n_e)/(Nd)$, where $L$ is the segment length, $t$ the time, $d$ the wire diameter, $D$ the surface diffusivity, $n_0$ and $n_e$ the mobile nickel densities at the pad edge and at the front, and $N$ the nickel density in the silicide. It solves the moving-boundary diffusion problem by finite differences and asserts agreement with the formula within 0.1 % for three diameters and three times. The output shows a time exponent of 0.500 and a diameter exponent of −0.500 for the example. For a dense mobile layer on very thin wires, the program asserts agreement with the similarity solution and a closed nickel ledger, both within 0.1 %; there the diameter exponent changes to −0.45. Further assertions cover volume diffusion in parallel, the density drop across the front, and the series laws for finite reaction speed and slow spreading. For the 40 nm wire after 60 s the formula gives 490 nm. The largest reduction of this 60 s length among the cases computed is 18 %, for spreading with one tenth of the surface diffusivity over a front that stays flat and has the density $n_e$ at its centre.

## Numerical check

```python
"""
Result under test: a silicide segment fed by surface diffusion of nickel has
    L = sqrt(K t),  K = 8 D (n0 - ne) / (N d),  so L scales as sqrt(t/d).
L: segment length (nm), t: time (s), d: wire diameter (nm),
D: surface diffusivity (nm^2/s), n0 and ne: mobile Ni per surface area at the
pad edge and in equilibrium with the front (nm^-2), N: Ni per silicide volume.
The reference is a numerical solution of the moving-boundary diffusion problem,
with the time-dependent profile kept. Extra terms size some of the neglected effects.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erf

# Round model parameters, roughly typical of NiSi2 growth near 450 C
D = 5.0e6
N = 25.0
n0, ne = 0.11, 0.01
d_ref, t_ref = 40.0, 60.0
temperature = 723.0            # K
activation = 1.0               # eV, assumed for D*(n0-ne)
volume_perm = 500.0            # 1/(nm s), volume diffusivity * density drop
v0 = 100.0                     # nm/s, front speed at full supply
shell = 0.3                    # nm, thickness of the mobile layer
times = np.array([15.0, 60.0, 240.0])


def growth_constant(d, high=n0, low=ne):
    return 8 * D * (high - low) / (N * d)


def simulate(d, high=n0, low=ne, resistance=0.0, cells=30):
    """Solve diffusion on 0<z<L(t), scaled to a fixed interval.
    Front density = low + resistance * front speed.
    Returns lengths at 'times' and the relative error of the Ni ledger
    (the ledger is meaningful for resistance = 0)."""
    perimeter, area = np.pi * d, np.pi * d**2 / 4
    h = 1.0 / cells
    x = np.linspace(0, 1, cells + 1)
    # nm; small enough that its head start in time is negligible,
    # also when early growth is linear
    start_length = 0.05

    def rhs(t, y):
        inner, length = y[:-2], y[-2]
        drive = (perimeter * D * (4 * inner[-1] - inner[-2] - 3 * low)
                 / (2 * h * length))
        b = (area * N + perimeter * low
             + 1.5 * perimeter * D * resistance / (h * length))
        root = np.sqrt(b * b + 4 * perimeter * resistance * drive)
        speed = 2 * drive / (b + root)
        n = np.concatenate(([high], inner, [low + resistance * speed]))
        change = (D * (n[2:] - 2 * n[1:-1] + n[:-2]) / (h * length)**2
                  + x[1:-1] * speed / length * (n[2:] - n[:-2]) / (2 * h))
        supply = (perimeter * D * (3 * n[0] - 4 * n[1] + n[2])
                  / (2 * h * length))
        return np.concatenate((change, [speed, supply]))

    def content(inner, length):
        layer = h * (np.sum(inner) + (high + low) / 2)
        return area * N * length + perimeter * length * layer

    profile = high + (low - high) * x[1:-1]
    y0 = np.concatenate((profile, [start_length,
                                   content(profile, start_length)]))
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="BDF", t_eval=times,
                    rtol=1e-7, atol=1e-9)
    assert sol.success
    last = sol.y[:, -1]
    ledger = last[-1] / content(last[:-2], last[-2]) - 1
    return sol.y[-2], ledger


def exponent(y_a, y_b, x_a, x_b):
    return np.log(y_b / y_a) / np.log(x_b / x_a)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# Main law against the full moving-boundary solution
diameters = (20.0, 40.0, 80.0)
runs = {d: simulate(d)[0] for d in diameters}
for d in diameters:
    assert np.allclose(runs[d], np.sqrt(growth_constant(d) * times), rtol=1e-3)
time_exp = exponent(runs[40.0][0], runs[40.0][2], times[0], times[2])
diam_exp = exponent(runs[20.0][1], runs[80.0][1], 20.0, 80.0)
assert abs(time_exp - 0.5) < 1e-3
assert abs(diam_exp + 0.5) < 1e-3

K = growth_constant(d_ref)
L = np.sqrt(K * t_ref)
speed = K / (2 * L)
show("D surface", D, "nm^2/s")
show("N", N, "nm^-3")
show("n0", n0, "nm^-2")
show("ne", ne, "nm^-2")
show("Diameter d", d_ref, "nm")
show("Time t", t_ref, "s")
show("K at d", K, "nm^2/s")
show("L formula", L, "nm")
show("L formula, converted", L / 1000, "um")
show("Front speed at t", speed, "nm/s")
for d in diameters:
    show(f"L formula, d={d:.0f} nm, 60 s",
         np.sqrt(growth_constant(d) * t_ref), "nm")
    show(f"L simulated, d={d:.0f} nm, 60 s", runs[d][1], "nm")
show("L simulated, d=40 nm, 15 s", runs[40.0][0], "nm")
show("L simulated, d=40 nm, 240 s", runs[40.0][2], "nm")
show("Simulated time exponent", time_exp)
show("Simulated diameter exponent", diam_exp)
show("Simulated L(80 nm)/L(40 nm)", runs[80.0][1] / runs[40.0][1])


# Similarity solution, tested where the layer holds much nickel
def similarity_length(d, high, low, t):
    s = 4 * (high - low) / (N * d + 4 * low)
    eta = brentq(lambda e: np.sqrt(np.pi) * e * np.exp(e * e) * erf(e) - s,
                 1e-8, 3)
    return 2 * eta * np.sqrt(D * t), s


dense_high, dense_low = 10.0, 1.0
dense = {}
for d in (4.0, 8.0):
    dense[d], ledger = simulate(d, dense_high, dense_low)
    exact, s_dense = similarity_length(d, dense_high, dense_low, times)
    assert np.allclose(dense[d], exact, rtol=1e-3)
    assert abs(ledger) < 1e-3
    if d == 4.0:
        s_thin = s_dense
        ratio_thin = dense[d][1] / np.sqrt(
            growth_constant(d, dense_high, dense_low) * t_ref)
dense_time_exp = exponent(dense[4.0][0], dense[4.0][2], times[0], times[2])
dense_diam_exp = exponent(dense[4.0][1], dense[8.0][1], 4.0, 8.0)
assert abs(dense_time_exp - 0.5) < 1e-3
assert abs(dense_diam_exp + 0.5) > 0.01
assert ratio_thin < 0.97
L_similarity, s_ref = similarity_length(d_ref, n0, ne, t_ref)
show("S in example", s_ref)
show("Similarity L / formula L - 1, example", L_similarity / L - 1)
show("Dense test n0", dense_high, "nm^-2")
show("Dense test ne", dense_low, "nm^-2")
show("Dense test S, d=4 nm", s_thin)
show("Dense test simulated L / formula L, d=4 nm", ratio_thin)
show("Dense test time exponent", dense_time_exp)
show("Dense test diameter exponent, 4 to 8 nm", dense_diam_exp)


# Volume diffusion and finite layer thickness, by integration over the section
def section_constant(d, thickness, core_perm):
    edge = d / 2 - thickness
    core = quad(lambda r: 2 * np.pi * r * core_perm, 0, edge)[0]
    skin = quad(lambda r: 2 * np.pi * r * D * (n0 - ne) / thickness,
                edge, d / 2)[0]
    return 2 * (core + skin) / (N * np.pi * d**2 / 4)


d_cross = 4 * D * (n0 - ne) / volume_perm
for d in (40.0, 4000.0, 40000.0):
    expected = growth_constant(d) * (1 + d / d_cross)
    assert abs(section_constant(d, 0.003, volume_perm) / expected - 1) < 2e-4
volume_shift = np.sqrt(1 + d_ref / d_cross) - 1
shell_shift = np.sqrt(section_constant(d_ref, shell, 0.0) / K) - 1
show("Volume permeability", volume_perm, "1/(nm s)")
show("Crossover diameter d*, free front spreading", d_cross, "nm")
show("L change, volume diffusion", 100 * volume_shift, "%")
show("Layer thickness", shell, "nm")
show("L change, layer thickness", 100 * shell_shift, "%")

# Radial spreading over the front: ring balances give the density drop
rings = 200
h = d_ref / 2 / rings
matrix = np.zeros((rings, rings))
sink = np.zeros(rings)
for j in range(rings):
    inner_r, outer_r = j * h, (j + 1) * h
    sink[j] = N * speed * np.pi * (outer_r**2 - inner_r**2)
    if j > 0:
        g = D * 2 * np.pi * inner_r / h
        matrix[j, j] -= g
        matrix[j, j - 1] += g
    g = D * 2 * np.pi * outer_r / (h if j < rings - 1 else h / 2)
    matrix[j, j] -= g
    if j < rings - 1:
        matrix[j, j + 1] += g
drop_numeric = -np.linalg.solve(matrix, sink)[0]
drop_formula = N * speed * d_ref**2 / (16 * D)
assert abs(drop_numeric / drop_formula - 1) < 1e-3
show("Edge-centre density drop, Di=D", drop_numeric, "nm^-2")


# Reaction and spreading act in series with surface diffusion, for a front that
# stays flat and follows the rate law (or equilibrium) at its centre
def series_resistance(d, reaction_speed, interface_D):
    return (n0 - ne) / reaction_speed + N * d**2 / (16 * interface_D)


def series_length(d, resistance, t):
    k = growth_constant(d)
    q = resistance / (n0 - ne)
    return k / 2 * (-q + np.sqrt(q * q + 4 * t / k))


show("Reaction speed v0", v0, "nm/s")
show("Length K/v0", K / v0, "nm")
cases = (("finite reaction speed", v0, np.inf),
         ("front spreading, Di=D", np.inf, D),
         ("front spreading, Di=D/10", np.inf, D / 10))
for name, reaction_speed, interface_D in cases:
    r = series_resistance(d_ref, reaction_speed, interface_D)
    simulated = simulate(d_ref, resistance=r)[0]
    predicted = series_length(d_ref, r, times)
    assert np.allclose(simulated, predicted, rtol=1e-3)
    show(f"L series law, {name}", predicted[1], "nm")
    show(f"L simulated, {name}", simulated[1], "nm")
    show(f"L change, {name}", 100 * (simulated[1] / L - 1), "%")
both = [simulate(d, resistance=series_resistance(d, v0, D))[0][1]
        for d in (20.0, 80.0)]
show("Diameter exponent, v0 and Di=D together",
     exponent(both[0], both[1], 20.0, 80.0))

# Temperature error of 10 K in L = sqrt(K t), Arrhenius surface supply
k_eV = constants.k / constants.e
heated = np.exp(activation / (2 * k_eV)
                * (1 / temperature - 1 / (temperature + 10))) - 1
slope = activation * 10 / (2 * k_eV * temperature**2)
assert abs(heated / slope - 1) < 0.1   # finite step against the local slope
show("Temperature", temperature, "K")
show("Activation energy", activation, "eV")
show("L change, 10 K hotter", 100 * heated, "%")

print("finished without a failed check")
```

It prints:

```
D surface: 5e+06 nm^2/s
N: 25 nm^-3
n0: 0.11 nm^-2
ne: 0.01 nm^-2
Diameter d: 40 nm
Time t: 60 s
K at d: 4000 nm^2/s
L formula: 489.9 nm
L formula, converted: 0.4899 um
Front speed at t: 4.0825 nm/s
L formula, d=20 nm, 60 s: 692.82 nm
L simulated, d=20 nm, 60 s: 692.7 nm
L formula, d=40 nm, 60 s: 489.9 nm
L simulated, d=40 nm, 60 s: 489.86 nm
L formula, d=80 nm, 60 s: 346.41 nm
L simulated, d=80 nm, 60 s: 346.39 nm
L simulated, d=40 nm, 15 s: 244.93 nm
L simulated, d=40 nm, 240 s: 979.71 nm
Simulated time exponent: 0.5
Simulated diameter exponent: -0.49991
Simulated L(80 nm)/L(40 nm): 0.70714
S in example: 0.00039998
Similarity L / formula L - 1, example: -8.6652e-05
Dense test n0: 10 nm^-2
Dense test ne: 1 nm^-2
Dense test S, d=4 nm: 0.34615
Dense test simulated L / formula L, d=4 nm: 0.93048
Dense test time exponent: 0.5
Dense test diameter exponent, 4 to 8 nm: -0.45064
Volume permeability: 500 1/(nm s)
Crossover diameter d*, free front spreading: 4000 nm
L change, volume diffusion: 0.49876 %
Layer thickness: 0.3 nm
L change, layer thickness: -0.37571 %
Edge-centre density drop, Di=D: 0.0020412 nm^-2
Reaction speed v0: 100 nm/s
Length K/v0: 40 nm
L series law, finite reaction speed: 470.31 nm
L simulated, finite reaction speed: 470.27 nm
L change, finite reaction speed: -4.0073 %
L series law, front spreading, Di=D: 480 nm
L simulated, front spreading, Di=D: 479.96 nm
L change, front spreading, Di=D: -2.0288 %
L series law, front spreading, Di=D/10: 400 nm
L simulated, front spreading, Di=D/10: 399.97 nm
L change, front spreading, Di=D/10: -18.356 %
Diameter exponent, v0 and Di=D together: -0.51547
Temperature: 723 K
Activation energy: 1 eV
L change, 10 K hotter: 11.57 %
finished without a failed check
```
